**Thermodynamic integration for a silicon atom in a tetrahedral cage**

The program examines $\Delta F=\int_0^1\langle\partial H/\partial\lambda\rangle_\lambda\,d\lambda$, where $H(\lambda)$ joins a surrogate to a reference Hamiltonian and the average is taken in the equilibrium of $H(\lambda)$. The surrogate is harmonic with stiffness $k_0$; the reference has stiffness $k_1$, a cubic coefficient $g$ and a quartic coefficient $c$. It asserts that the integral agrees with the free-energy difference from the configuration integrals, on two different paths and with Metropolis averages. It also asserts the classical and quantum curvature formulas, the bounds from the two end ensembles, a case with a changing kinetic energy, and the $\lambda^{-3/4}$ divergence for an $r^{-12}$ core. At 1200 K the output gives $\Delta F=25.67$ meV, between end-point averages of 21.50 and 31.42 meV. At 300 K the quantum value is 7.60 meV, against 6.08 meV for classical motion. The program sizes three neglected effects at 1200 K: quantum motion (about +0.5 meV), thermal expansion (about −3.4 meV) and cage breathing (about −1.2 meV). The last two use rough inputs and change only the reference stiffness, with the surrogate held fixed. If both stiffnesses scaled alike, these two shifts would nearly vanish.

## Numerical check

```python
"""Thermodynamic integration between a surrogate and a reference Hamiltonian.

Result under test, at fixed temperature, particle number and volume:
    F(1) - F(0) = integral over lam from 0 to 1 of < dH/dlam >_lam,
with F = -kT ln Z and the average taken in the equilibrium of H(lam).
Example: one silicon atom, displacement (x, y, z), in a fixed tetrahedral cage.
    surrogate  U0 = k0 r^2 / 2
    reference  U1 = k1 r^2 / 2 + g x y z + c r^4
Energies in eV, lengths in angstrom, temperatures in K; kT = thermal energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh, eigvalsh
from scipy.special import exprel, gamma

# ---------------------------------------------------------------- inputs
k0, k1 = 12.0, 14.0            # eV/A^2
g, c = 35.0, 5.0               # eV/A^3, eV/A^4
T_hot, T_room = 1200.0, 300.0  # K
mass_u = 28.085                # silicon atomic mass, u
gruneisen = 1.0                # rough
alpha = 4e-6                   # rough linear expansion, 1/K
bond = 2.35                    # rough bond length, A
kB = const.k / const.e
kT, kT_room = kB * T_hot, kB * T_room
hbar2_over_M = const.hbar**2 / (mass_u * const.atomic_mass) / const.e * 1e20
meV = 1e3


def gauss01(n):
    """Gauss-Legendre nodes and weights on [0, 1]."""
    t, w = np.polynomial.legendre.leggauss(n)
    return (t + 1) / 2, w / 2


# ------------------------------------------- classical atom on a 3D grid
axis = np.linspace(-0.75, 0.75, 61)
cell = (axis[1] - axis[0])**3
x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
r2 = x**2 + y**2 + z**2
anharmonic = g * x * y * z + c * r2**2
U0 = 0.5 * k0 * r2
U1 = 0.5 * k1 * r2 + anharmonic
dU = U1 - U0


def free_energy(U, temp_energy):
    return -temp_energy * np.log(np.exp(-U / temp_energy).sum() * cell)


def average(A, U, temp_energy):
    w = np.exp(-U / temp_energy)
    return (A * w).sum() / w.sum()


def direct_difference(temp_energy):
    return free_energy(U1, temp_energy) - free_energy(U0, temp_energy)


dF = direct_difference(kT)
# the grid reproduces the analytic Gaussian configuration integral
assert abs(free_energy(U0, kT) + 1.5 * kT * np.log(2 * np.pi * kT / k0)) < 1e-9

# slope and curvature of F against averages and fluctuations
for lam in (0.2, 0.5, 0.9):
    U = U0 + lam * dU
    h = 1e-3
    slope = (free_energy(U + h * dU, kT) - free_energy(U - h * dU, kT)) / (2 * h)
    mean = average(dU, U, kT)
    assert abs(slope - mean) < 1e-7
    h = 1e-2
    curvature = (free_energy(U + h * dU, kT) - 2 * free_energy(U, kT)
                 + free_energy(U - h * dU, kT)) / h**2
    variance = average((dU - mean)**2, U, kT)
    assert abs(curvature + variance / kT) < 1e-3 * variance / kT

# integral along the linear path
nodes, weights = gauss01(8)
dF_TI = sum(w * average(dU, U0 + s * dU, kT) for s, w in zip(nodes, weights))
assert abs(dF_TI - dF) < 1e-7

# another path: stiffness switched as lam^2, anharmonic part as lam
stiff = 0.5 * (k1 - k0) * r2
dF_path2 = sum(w * average(2 * s * stiff + anharmonic,
                           U0 + s**2 * stiff + s * anharmonic, kT)
               for s, w in zip(nodes, weights))
assert abs(dF_path2 - dF) < 1e-6

# end-point averages bound the free-energy difference
mean0, mean_half, mean1 = [average(dU, U0 + s * dU, kT) for s in (0, 0.5, 1)]
assert mean1 < dF < mean0
trapezoid_two = 0.5 * (mean0 + mean1)

# energy and entropy parts; entropy from the temperature derivative
dE = average(U1, U1, kT) - average(U0, U0, kT)
TdS = -T_hot * (direct_difference(kB * (T_hot + 1))
                - direct_difference(kB * (T_hot - 1))) / 2
assert abs(dE - TdS - dF) < 1e-6

# ------------------------------------ Metropolis sampling at three nodes
rng = np.random.default_rng(7)


def energies(pos, lam):
    s2 = (pos**2).sum(axis=0)
    diff = 0.5 * (k1 - k0) * s2 + g * pos[0] * pos[1] * pos[2] + c * s2**2
    return 0.5 * k0 * s2 + lam * diff, diff


def metropolis(lam, walkers=4000, burn=200, steps=800):
    pos = rng.normal(0, np.sqrt(kT / k0), (3, walkers))
    U, diff = energies(pos, lam)
    total = np.zeros(walkers)
    for step in range(burn + steps):
        trial = pos + rng.normal(0, 0.09, pos.shape)
        U_new, diff_new = energies(trial, lam)
        accept = rng.random(walkers) < np.exp(np.minimum(0, (U - U_new) / kT))
        pos = np.where(accept, trial, pos)
        U = np.where(accept, U_new, U)
        diff = np.where(accept, diff_new, diff)
        if step >= burn:
            total += diff
    means = total / steps
    return means.mean(), means.std(ddof=1) / np.sqrt(walkers)


nodes3, weights3 = gauss01(3)
samples = [metropolis(s) for s in nodes3]
exact3 = [average(dU, U0 + s * dU, kT) for s in nodes3]
dF_gauss3 = float(np.dot(weights3, exact3))
dF_MC = sum(w * m for w, (m, e) in zip(weights3, samples))
err_MC = np.sqrt(sum((w * e)**2 for w, (m, e) in zip(weights3, samples)))
assert abs(dF_gauss3 - dF) < 2e-5
assert abs(dF_MC - dF) < 4 * err_MC + 2e-5   # four standard errors + rule error

# -------- non-separable phase space: kinetic part changes too (kT = 1)
q, p = np.meshgrid(np.linspace(-9, 9, 361), np.linspace(-14, 14, 281),
                   indexing="ij")
H0 = p**2 / 2 + q**2 / 2
H1 = p**2 * (1 + q**2) / 5 + q**4 / 4
toy_direct = -np.log(np.exp(-H1).sum() / np.exp(-H0).sum())
toy_TI = toy_potential_only = 0.0
for s, w in zip(*gauss01(24)):
    boltz = np.exp(-(1 - s) * H0 - s * H1)
    toy_TI += w * ((H1 - H0) * boltz).sum() / boltz.sum()
    toy_potential_only += w * ((q**4 / 4 - q**2 / 2) * boltz).sum() / boltz.sum()
assert abs(toy_TI - toy_direct) < 1e-5
assert abs(toy_potential_only - toy_direct) > 0.01


# -------- r^-12 core switched on linearly in a unit sphere (kT = 1)
def core_average(lam):
    log_s = np.linspace(np.log(1e-4), 0, 20001)   # s = r^3, uniform measure
    s = np.exp(log_s)
    boltz = np.exp(-lam * s**-4) * s
    return trapezoid(s**-4 * boltz, log_s) / trapezoid(boltz, log_s)


core_power = np.log10(core_average(1e-10) / core_average(1e-11))
assert abs(core_power + 0.75) < 0.005
assert abs(core_average(1e-10) / (gamma(0.75) / 4 * 1e-10**-0.75) - 1) < 0.01


# ---------------------------------------- quantum atom in oscillator basis
def quantum_blocks(nmax):
    """Symmetry blocks (multiplicity, H0, dU), total quanta up to nmax."""
    hw = np.sqrt(k1 * hbar2_over_M)
    a = np.diag(np.sqrt(np.arange(1.0, nmax + 7)), 1)
    X = (a + a.T) * np.sqrt(hbar2_over_M / hw / 2)
    X2 = X @ X
    X4 = X2 @ X2
    K = -hw / 4 * (a - a.T) @ (a - a.T)
    one = np.eye(len(a))
    states = np.array([(i, j, l) for i in range(nmax + 1)
                       for j in range(nmax + 1 - i)
                       for l in range(nmax + 1 - i - j)])
    parity = 2 * ((states[:, 0] + states[:, 1]) % 2) \
        + (states[:, 1] + states[:, 2]) % 2
    blocks = []
    for label, multiplicity in ((0, 1), (2, 3)):
        n = states[parity == label].T

        def lift(A, B, C):
            return (A[np.ix_(n[0], n[0])] * B[np.ix_(n[1], n[1])]
                    * C[np.ix_(n[2], n[2])])

        def on_each(A):
            return lift(A, one, one) + lift(one, A, one) + lift(one, one, A)

        R2 = on_each(X2)
        R4 = on_each(X4) + 2 * (lift(X2, X2, one) + lift(X2, one, X2)
                                + lift(one, X2, X2))
        blocks.append((multiplicity, on_each(K) + 0.5 * k0 * R2,
                       0.5 * (k1 - k0) * R2 + g * lift(X, X, X) + c * R4))
    return blocks


def quantum_F(blocks, lam, temp_energy):
    Z = sum(m * np.exp(-eigvalsh(H + lam * V) / temp_energy).sum()
            for m, H, V in blocks)
    return -temp_energy * np.log(Z)


def oscillator_F(k, temp_energy):
    hw = np.sqrt(k * hbar2_over_M)
    return 3 * temp_energy * np.log(2 * np.sinh(hw / (2 * temp_energy)))


def quantum_moments(blocks, lam, temp_energy):
    """Mean of dU, its plain variance, and its Kubo variance."""
    Z = first = second = kubo = 0.0
    for m, H, V in blocks:
        E, vec = eigh(H + lam * V)
        Vmn = vec.T @ V @ vec
        w = m * np.exp(-E / temp_energy)
        gap = (E[None, :] - E[:, None]) / temp_energy
        Z += w.sum()
        first += (w * np.diag(Vmn)).sum()
        second += (w[:, None] * Vmn**2).sum()
        kubo += (w[:, None] * exprel(-gap) * Vmn**2).sum()
    mean = first / Z
    return mean, second / Z - mean**2, kubo / Z - mean**2


room = quantum_blocks(16)
assert abs(quantum_F(room, 0, kT_room) - oscillator_F(k0, kT_room)) < 1e-6
dF_q_room = quantum_F(room, 1, kT_room) - quantum_F(room, 0, kT_room)
dF_q_room_TI = sum(w * quantum_moments(room, s, kT_room)[0]
                   for s, w in zip(nodes, weights))
assert abs(dF_q_room_TI - dF_q_room) < 1e-7
dF_c_room = direct_difference(kT_room)

h = 0.02
q_curv = (quantum_F(room, 0.5 + h, kT_room) - 2 * quantum_F(room, 0.5, kT_room)
          + quantum_F(room, 0.5 - h, kT_room)) / h**2
_, plain_var, kubo_var = quantum_moments(room, 0.5, kT_room)
assert abs(q_curv + kubo_var / kT_room) < 2e-3 * kubo_var / kT_room
assert plain_var > 1.02 * kubo_var

# ------------------------------------------------ neglected effects, 1200 K
hot = quantum_blocks(34)
quantum_shift = quantum_F(hot, 1, kT) - oscillator_F(k0, kT) - dF
laplacian1 = average(3 * k1 + 20 * c * r2, U1, kT)
wigner_shift = hbar2_over_M / (24 * kT) * (laplacian1 - 3 * k0)
# tolerance: levels near the top of the finite basis carry small weights
assert abs(quantum_shift - wigner_shift) < 5e-5


def reference_F(stiffness):
    return free_energy(0.5 * stiffness * r2 + anharmonic, kT)


soften = -2 * gruneisen * 3 * alpha * (T_hot - T_room)
expansion_shift = reference_F(k1 * (1 + soften)) - reference_F(k1)
strain_rms = 0.5 * np.sqrt(kT / k1) / bond
t, wt = np.polynomial.hermite_e.hermegauss(7)
ratios = [np.exp(-(reference_F(k1 * (1 + strain_rms * s)**(-6 * gruneisen))
                   - reference_F(k1)) / kT) for s in t]
breathing_shift = -kT * np.log(np.dot(wt, ratios) / wt.sum())

# ---------------------------------------------------------------- output
print(f"surrogate stiffness k0 = {k0:.1f} eV/A^2")
print(f"reference stiffness k1 = {k1:.1f} eV/A^2")
print(f"cubic coefficient g = {g:.1f} eV/A^3")
print(f"quartic coefficient c = {c:.1f} eV/A^4")
print(f"silicon mass = {mass_u:.3f} u")
print(f"temperature = {T_hot:.0f} K, kT = {kT*meV:.3f} meV")
print(f"rms displacement per axis, surrogate = {np.sqrt(kT/k0):.4f} A")
print(f"<dU> at lam=0   : {mean0*meV:.3f} meV")
print(f"<dU> at lam=0.5 : {mean_half*meV:.3f} meV")
print(f"<dU> at lam=1   : {mean1*meV:.3f} meV")
print(f"dF direct from Z         = {dF*meV:.4f} meV")
print(f"dF integration, 8 nodes  = {dF_TI*meV:.4f} meV")
print(f"dF second path, 8 nodes  = {dF_path2*meV:.4f} meV")
print(f"dF integration, 3 nodes  = {dF_gauss3*meV:.4f} meV")
print(f"dF two-point trapezoid   = {trapezoid_two*meV:.4f} meV")
for s, w, (m, e), ex in zip(nodes3, weights3, samples, exact3):
    print(f"node {s:.4f} weight {w:.4f}: sampled {m*meV:.3f} +- {e*meV:.3f}, "
          f"grid {ex*meV:.3f} meV")
print(f"dF sampled = {dF_MC*meV:.3f} +- {err_MC*meV:.3f} meV")
print(f"harmonic part 1.5 kT ln(k1/k0) = {1.5*kT*np.log(k1/k0)*meV:.3f} meV")
print(f"mean-energy change dE = {dE*meV:.3f} meV")
print(f"entropy part T dS = {TdS*meV:.3f} meV")
print(f"population factor exp(dF/kT) = {np.exp(dF/kT):.3f}")
print(f"dF in Hartree = {dF*const.e/const.value('Hartree energy'):.4e} Ha")
print(f"phase-space test, direct = {toy_direct:.6f} kT")
print(f"phase-space test, integration = {toy_TI:.6f} kT")
print(f"same, kinetic change left out = {toy_potential_only:.6f} kT")
print(f"r^-12 core: power of lam in integrand = {core_power:.4f}")
print(f"300 K: kT = {kT_room*meV:.3f} meV")
print(f"hbar omega, surrogate = {np.sqrt(k0*hbar2_over_M)*meV:.2f} meV")
print(f"300 K: classical dF = {dF_c_room*meV:.4f} meV")
print(f"300 K: quantum dF from levels = {dF_q_room*meV:.4f} meV")
print(f"300 K: quantum dF integration = {dF_q_room_TI*meV:.4f} meV")
print(f"300 K, lam=0.5: F'' from levels = {q_curv*meV:.4f} meV")
print(f"300 K, lam=0.5: -Kubo variance/kT = {-kubo_var/kT_room*meV:.4f} meV")
print(f"300 K, lam=0.5: -plain variance/kT = {-plain_var/kT_room*meV:.4f} meV")
print(f"1200 K quantum shift of dF, levels = {quantum_shift*meV:.3f} meV")
print(f"1200 K quantum shift, Wigner-Kirkwood = {wigner_shift*meV:.3f} meV")
print(f"rough Gruneisen parameter = {gruneisen:.1f}")
print(f"rough linear expansion = {alpha:.1e} 1/K")
print(f"rough bond length = {bond:.2f} A")
print(f"stiffness change by expansion = {soften*100:.2f} %")
print(f"expansion shift of dF, surrogate fixed = {expansion_shift*meV:.2f} meV")
print(f"rms cage strain = {strain_rms*100:.2f} %")
print(f"cage-breathing shift of dF, surrogate fixed = {breathing_shift*meV:.2f} meV")
print("all assertions hold")
```

Output:

```
surrogate stiffness k0 = 12.0 eV/A^2
reference stiffness k1 = 14.0 eV/A^2
cubic coefficient g = 35.0 eV/A^3
quartic coefficient c = 5.0 eV/A^4
silicon mass = 28.085 u
temperature = 1200 K, kT = 103.408 meV
rms displacement per axis, surrogate = 0.0928 A
<dU> at lam=0   : 31.421 meV
<dU> at lam=0.5 : 25.289 meV
<dU> at lam=1   : 21.500 meV
dF direct from Z         = 25.6653 meV
dF integration, 8 nodes  = 25.6653 meV
dF second path, 8 nodes  = 25.6653 meV
dF integration, 3 nodes  = 25.6650 meV
dF two-point trapezoid   = 26.4609 meV
node 0.1127 weight 0.2778: sampled 29.698 +- 0.062, grid 29.698 meV
node 0.5000 weight 0.4444: sampled 25.238 +- 0.047, grid 25.289 meV
node 0.8873 weight 0.2778: sampled 22.289 +- 0.040, grid 22.234 meV
dF sampled = 25.658 +- 0.029 meV
harmonic part 1.5 kT ln(k1/k0) = 23.911 meV
mean-energy change dE = -1.803 meV
entropy part T dS = -27.468 meV
population factor exp(dF/kT) = 1.282
dF in Hartree = 9.4318e-04 Ha
phase-space test, direct = -0.279196 kT
phase-space test, integration = -0.279196 kT
same, kinetic change left out = -0.034421 kT
r^-12 core: power of lam in integrand = -0.7493
300 K: kT = 25.852 meV
hbar omega, surrogate = 42.26 meV
300 K: classical dF = 6.0850 meV
300 K: quantum dF from levels = 7.5956 meV
300 K: quantum dF integration = 7.5956 meV
300 K, lam=0.5: F'' from levels = -1.3450 meV
300 K, lam=0.5: -Kubo variance/kT = -1.3450 meV
300 K, lam=0.5: -plain variance/kT = -2.1807 meV
1200 K quantum shift of dF, levels = 0.496 meV
1200 K quantum shift, Wigner-Kirkwood = 0.492 meV
rough Gruneisen parameter = 1.0
rough linear expansion = 4.0e-06 1/K
rough bond length = 2.35 A
stiffness change by expansion = -2.16 %
expansion shift of dF, surrogate fixed = -3.36 meV
rms cage strain = 1.83 %
cage-breathing shift of dF, surrogate fixed = -1.25 meV
all assertions hold
```
